# Water-to-hydrogen ratio at which silicon and its oxide coexist: a numerical check

```python
# Result under test: for Si + 2 H2O -> SiO2 + 2 H2 with standard Gibbs energy
# dG per formula unit, Si and SiO2 coexist at
#     r = p(H2O)/p(H2) = exp(dG / (2 k T)).
# Ideal gas, pure bulk solids. Energies in eV, pressures in Torr, lengths in nm.
# mu0 = standard chemical potentials; p0 = standard pressure of 1 bar.
# Inputs called "rough" only size effects outside this model.
import mpmath as mp
from scipy import constants as sc
from scipy.optimize import brentq

mp.mp.dps = 50
T = 1200.0
k = sc.k / sc.e
kT = k * T
kj = 1000.0 / (sc.N_A * sc.e)          # eV per (kJ/mol)
dG_kj = -334.0
dG = dG_kj * kj
p0 = sc.bar / sc.torr


def coexistence_ratio(gibbs, temperature=T):
    return float(mp.exp(gibbs / (2 * k * temperature)))


r_eq = coexistence_ratio(dG)


def standard_potentials(si, h2, h2o):
    """Arbitrary energy zeros, held in high precision for small differences."""
    si, h2, h2o = mp.mpf(si), mp.mpf(h2), mp.mpf(h2o)
    return {"si": si, "h2": h2, "h2o": h2o,
            "sio2": si + 2 * h2o - 2 * h2 + dG}


def total_gibbs(si, sio2, h2, h2o, inert, pressure, mu0):
    """Gibbs energy of two pure solids and an ideal gas mixture."""
    gas = h2 + h2o + inert
    energy = si * mu0["si"] + sio2 * mu0["sio2"]
    for amount, mu in ((h2, mu0["h2"]), (h2o, mu0["h2o"]), (inert, 0)):
        if amount > 0:
            energy += amount * (mu + kT * mp.log(pressure * amount / gas / p0))
    return energy


def minimise(function, low, high, steps=160):
    """Golden-section search for the minimum of a unimodal function."""
    golden = (mp.sqrt(5) - 1) / 2
    low, high = mp.mpf(low), mp.mpf(high)
    for _ in range(steps):
        left = high - golden * (high - low)
        right = low + golden * (high - low)
        if function(left) < function(right):
            high = right
        else:
            low = left
    return (low + high) / 2


# Equilibrium from direct minimisation, without an equilibrium constant.
minimum_ratios = []
for pressure, inert, zeros in ((760, 0, (0, 0, 0)),
                               (20, 0, (0.7, -1.1, 0.4)),
                               (760, 3, (-2.0, 0.3, 1.5))):
    mu0 = standard_potentials(*zeros)

    def gibbs_of_log_water(u):
        water = mp.exp(u)
        oxide = (2 - water) / 2
        return total_gibbs(5 - oxide, oxide, 1 - water, water,
                           inert, pressure, mu0)

    water = mp.exp(minimise(gibbs_of_log_water, -40, -0.01))
    minimum_ratios.append(float(water / (1 - water)))
for ratio in minimum_ratios:
    assert abs(ratio / r_eq - 1) < 1e-9
assert abs(r_eq / 5e-8 - 1) < 0.1

# Direction and driving energy from a small finite reaction step.
p_h2 = 760.0
mu0 = standard_potentials(0.2, -0.5, 0.9)
driving = {}
for ppb in (10, 100):
    water = mp.mpf(ppb) * mp.mpf("1e-9")
    step = water * mp.mpf("1e-6")
    before = total_gibbs(5, 1, 1, water, 0, p_h2, mu0)
    after = total_gibbs(5 - step, 1 + step, 1 + 2 * step,
                        water - 2 * step, 0, p_h2, mu0)
    driving[ppb] = 2 * kT * float(mp.log(r_eq / water))
    assert abs(float((after - before) / step) - driving[ppb]) < 1e-5
assert driving[10] > 0 > driving[100]

# Temperature law, tested with a nonzero heat capacity change.
dH = -4.2                            # rough reaction enthalpy
dS = (dH - dG) / T
dCp = 1e-4                           # test value, eV/K


def gibbs_at(temperature):
    return (dH + dCp * (temperature - T)
            - temperature * (dS + dCp * mp.log(temperature / T)))


T_test = 1300.0
slope = mp.diff(lambda t: gibbs_at(t) / (2 * k * t), T_test)
slope_law = -(dH + dCp * (T_test - T)) / (2 * k * T_test**2)
assert abs(float(slope / slope_law) - 1) < 1e-8
heating = 10.0
factor_T = float(mp.exp(dH / (2 * k) * (1 / (T + heating) - 1 / T)))
factor_T_model = coexistence_ratio(gibbs_at(T + heating), T + heating) / r_eq
assert abs(factor_T / factor_T_model - 1) < 0.001
assert factor_T > 1

# SiO vapour: Si + SiO2 -> 2 SiO, and oxide threshold in a sealed vessel.
dG_sio = 3.1                         # rough Gibbs energy at 1200 K
p_sio = p0 * float(mp.exp(-dG_sio / (2 * kT)))
p_water = r_eq * p_h2
threshold = p_water + p_sio
mu_sio = (mu0["si"] + mu0["sio2"] + dG_sio) / 2


def helmholtz(loaded, sio, oxide):
    """Helmholtz energy times kT/V; amounts are expressed as pressures."""
    gases = ((p_h2 + sio + 2 * oxide, mu0["h2"]),
             (loaded - sio - 2 * oxide, mu0["h2o"]), (sio, mu_sio))
    energy = -(sio + oxide) * mu0["si"] + oxide * mu0["sio2"]
    for amount, mu in gases:
        energy += amount * (mu + kT * (mp.log(amount / p0) - 1))
    return energy


oxide_energy = []
for scale in (0.99, 1.01):
    loaded = mp.mpf(threshold * scale)
    sio = minimise(lambda x: helmholtz(loaded, x, 0),
                   loaded * mp.mpf("1e-6"), loaded * (1 - mp.mpf("1e-6")))
    step = loaded * mp.mpf("1e-9")
    oxide_energy.append((helmholtz(loaded, sio, step)
                         - helmholtz(loaded, sio, 0)) / step)
assert oxide_energy[0] > 0 > oxide_energy[1]

# Thin film: compare the whole film with the bare silicon surface.
sigma_si = 0.5                       # rough excess energy, J/m2
sigma = sigma_si * 1e-18 / sc.e      # eV/nm2
volume = 0.045                       # rough volume per SiO2 unit, nm3
thickness = 1.0
factor_film = float(mp.exp(sigma * volume / (2 * kT * thickness)))


def film_energy(log_ratio, area=100.0):
    units = area * thickness / volume
    mu_h2 = mu0["h2"] + kT * mp.log(p_h2 / p0)
    mu_h2o = mu0["h2o"] + kT * (mp.log(p_h2 / p0) + log_ratio)
    per_unit = mu0["sio2"] + 2 * mu_h2 - mu0["si"] - 2 * mu_h2o
    return float(units * per_unit + area * sigma)


film_root = brentq(film_energy, -30, -5, xtol=1e-12)
assert abs(float(mp.exp(film_root)) / (r_eq * factor_film) - 1) < 1e-8

# Amorphous oxide and uncertainty of the supplied Gibbs energy.
amorphous = 0.05                     # rough extra free energy per SiO2
factor_amorphous = coexistence_ratio(dG + amorphous) / r_eq
error_kj = 2.0
factor_error = coexistence_ratio(dG + error_kj * kj) / r_eq

# Gas non-ideality from second virial coefficients.
virial_h2 = 0.03                     # rough size, nm3 per molecule
virial_cross = 0.0                   # test value for the H2-H2O pair
pressure_ev = p_h2 * sc.torr * 1e-27 / sc.e


def excess_gibbs(h2, water):
    return pressure_ev * (h2**2 * virial_h2
                          + 2 * h2 * water * virial_cross) / (h2 + water)


excess_h2 = mp.diff(lambda n: excess_gibbs(n, mp.mpf(r_eq)), 1)
excess_water = mp.diff(lambda n: excess_gibbs(mp.mpf(1), n), r_eq)
virial_shift = 2 * (virial_h2 - virial_cross) * pressure_ev / kT
assert abs(float((excess_h2 - excess_water) / kT) / virial_shift - 1) < 1e-5

print(f"Temperature: {T:.0f} K")
print(f"Standard Gibbs energy, given: {dG_kj:.0f} kJ/mol")
print(f"Standard Gibbs energy per Si: {dG:.4f} eV")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Exponent dG/(2kT): {dG / (2 * kT):.4f} (no unit)")
print(f"Equilibrium constant: {1 / r_eq**2:.3e} (no unit)")
print(f"Coexistence ratio H2O/H2, formula: {r_eq:.3e} (no unit)")
for number, ratio in enumerate(minimum_ratios, 1):
    print(f"Ratio from energy minimum, case {number}: {ratio:.3e} (no unit)")
wrong = float(mp.exp(dG / kT))
print(f"Ratio if dG were per H2O: {wrong:.2e} (no unit)")
print(f"Hydrogen pressure: {p_h2:.0f} Torr")
print(f"Coexistence water pressure: {p_water:.3e} Torr")
print(f"Coexistence water content: {r_eq * 1e9:.1f} ppb of H2")
for ppb, energy in driving.items():
    print(f"Oxidation energy at {ppb} ppb water: {energy:+.3f} eV per Si")
print(f"Rough reaction enthalpy: {dH:.1f} eV per Si")
print(f"Ratio factor for {heating:.0f} K heating: {factor_T:.2f}")
print(f"Ratio factor for dG {error_kj:+.0f} kJ/mol: {factor_error:.2f}")
print(f"Rough Gibbs energy of Si+SiO2->2SiO: {dG_sio:.1f} eV")
print(f"Rough SiO pressure at coexistence: {p_sio:.1e} Torr")
print(f"SiO pressure / water pressure: {p_sio / p_water:.1f}")
print(f"Sealed-vessel water threshold: {threshold:.1e} Torr")
print(f"Same threshold relative to H2: {threshold / p_h2 * 1e9:.0f} ppb")
print(f"Rough amorphous free energy: {amorphous:.2f} eV per SiO2")
print(f"Ratio factor, amorphous oxide: {factor_amorphous:.2f}")
print(f"Rough film excess energy: {sigma:.1f} eV/nm2")
print(f"Rough volume per SiO2: {volume:.3f} nm3")
print(f"Film thickness: {thickness:.1f} nm")
print(f"Ratio factor, thin film, positive excess: {factor_film:.1f}")
print(f"Ratio factor, thin film, negative excess: {1 / factor_film:.1f}")
print(f"Rough H2 virial coefficient: {virial_h2:.2f} nm3")
print(f"Relative ratio shift, non-ideal gas: {virial_shift:.0e}")
print("verified")
```

Output:

```
Temperature: 1200 K
Standard Gibbs energy, given: -334 kJ/mol
Standard Gibbs energy per Si: -3.4617 eV
Thermal energy kT: 0.10341 eV
Exponent dG/(2kT): -16.7379 (no unit)
Equilibrium constant: 3.454e+14 (no unit)
Coexistence ratio H2O/H2, formula: 5.380e-08 (no unit)
Ratio from energy minimum, case 1: 5.380e-08 (no unit)
Ratio from energy minimum, case 2: 5.380e-08 (no unit)
Ratio from energy minimum, case 3: 5.380e-08 (no unit)
Ratio if dG were per H2O: 2.89e-15 (no unit)
Hydrogen pressure: 760 Torr
Coexistence water pressure: 4.089e-05 Torr
Coexistence water content: 53.8 ppb of H2
Oxidation energy at 10 ppb water: +0.348 eV per Si
Oxidation energy at 100 ppb water: -0.128 eV per Si
Rough reaction enthalpy: -4.2 eV per Si
Ratio factor for 10 K heating: 1.18
Ratio factor for dG +2 kJ/mol: 1.11
Rough Gibbs energy of Si+SiO2->2SiO: 3.1 eV
Rough SiO pressure at coexistence: 2.3e-04 Torr
SiO pressure / water pressure: 5.7
Sealed-vessel water threshold: 2.7e-04 Torr
Same threshold relative to H2: 359 ppb
Rough amorphous free energy: 0.05 eV per SiO2
Ratio factor, amorphous oxide: 1.27
Rough film excess energy: 3.1 eV/nm2
Rough volume per SiO2: 0.045 nm3
Film thickness: 1.0 nm
Ratio factor, thin film, positive excess: 2.0
Ratio factor, thin film, negative excess: 0.5
Rough H2 virial coefficient: 0.03 nm3
Relative ratio shift, non-ideal gas: 4e-04
verified
```
